# How fast five like-signed dislocations in a row emit steps

A calculation of growth on a facet can replace a tight cluster of screw dislocations by one effective step source. The source needs a strength. Five dislocations might count as five spirals, because each supplies a step, or as one, because their steps merge into a single train. At fixed supersaturation, and with terraces so wide that steps do not compete for adatoms, these choices differ by a factor of five in the local growth rate.

For five dislocations of the same sign, equally spaced on a line whose length is $2\pi$ critical radii, the Burton-Cabrera-Frank (BCF) estimate gives a factor of 2.5. This is a statement about an estimate. How closely real step motion follows it, even within the same simple step law, is a separate question, taken up below.

## The argument on an envelope

Let $r_c$ be the critical radius, below which a circular island shrinks, and $v_0$ the speed of a straight isolated step. A step ending at a dislocation cannot leave it, so it winds into a rotating spiral. In the BCF approximation successive arms are $4\pi r_c$ apart. Far out the arms are nearly straight and advance at $v_0$, so one rotation takes

$$T_1=\frac{4\pi r_c}{v_0}.$$

Now place $s$ dislocations on a line of length $L$, measured between the outermost two. Suppose that a step sweeps around the whole row as if around a thin wall. It runs along one side, turns through half a revolution at the end, runs back along the other side and turns again. The two runs take $2L/v_0$. The two half turns make one full rotation and are assigned the time $T_1$. The circuit time is therefore

$$T=T_1+\frac{2L}{v_0}.$$

There are $s$ steps on the circuit, one for each dislocation. Each passes a given point beside the row once per circuit, so $s$ steps leave in the time $T$, whether or not they are evenly spaced. One dislocation emits one step in the time $T_1$. The ratio of the emission rates is

$$A=\frac{s/T}{1/T_1}=\frac{sT_1}{T_1+2L/v_0}
=\frac{s}{1+2L/(v_0T_1)}=\frac{s}{1+L/(2\pi r_c)}.$$

The last step uses $v_0T_1=4\pi r_c$. With $s=5$ and $L=2\pi r_c$, the runs take $4\pi r_c/v_0$, as long as the turns. The circuit time doubles, and $A=5/2$.

The formula has a limited range. It gives $A<1$ when $L>(s-1)2\pi r_c$, that is, when the gap $d=L/(s-1)$ exceeds $2\pi r_c$. But widely separated dislocations each wind at their own rate, and their steps annihilate where they meet, so the surface rises as fast as for one dislocation. Within the BCF estimate, $A$ is then set to 1. The crossover gap is itself only an estimate. With the accurate rotation time found below it moves to about $9.5r_c$, and five dislocations with gaps of $7.5r_c$ still emit about 1.2 times as fast as one. In our case $d=\pi r_c/2$, a quarter of the crossover gap.

A second limit is a long, dense row, with $L\gg2\pi r_c$ and $d\ll2\pi r_c$. Then $s\approx L/d$ and $A\approx2\pi r_c/d$. The spacing of the emitted steps is $v_0T/s\approx2L/s\approx2d$, independent of $r_c$. Within the estimate, lengthening such a row at fixed gap adds steps and circuit time in equal proportion and gains nothing.

## Where the step law comes from

Let $\gamma$ be the step energy per length, $h$ the step height, $\Omega$ the volume of one growth unit, and $\Delta\mu$ the free energy released when a unit joins the crystal. A circular island of radius $r$ contains $\pi r^2h/\Omega$ units, so its free energy is

$$G(r)=2\pi r\gamma-\frac{\pi r^2h\,\Delta\mu}{\Omega}.$$

Setting $dG/dr=2\pi\gamma-2\pi rh\Delta\mu/\Omega$ to zero gives

$$r_c=\frac{\gamma\Omega}{h\,\Delta\mu}.$$

Since $h\Delta\mu/\Omega=\gamma/r_c$, the value at the maximum is $G(r_c)=2\pi r_c\gamma-\pi r_c\gamma=\pi\gamma r_c$.

For a step of curvature $\kappa$, counted positive on an island edge, one added unit enlarges the upper terrace by the area $\Omega/h$ and lengthens the step by $\kappa\Omega/h$. The net free energy released is

$$\Delta\mu-\frac{\gamma\kappa\Omega}{h}=\Delta\mu(1-r_c\kappa).$$

If speed is proportional to this drive, then

$$v=v_0(1-r_c\kappa).$$

In vapour growth with supersaturation $\sigma$ and $\Delta\mu=kT\ln(1+\sigma)$, the proportionality is approximate. The vapour in equilibrium with the curved step has the saturation ratio $(1+\sigma)^{r_c\kappa}$. With $x=r_c\kappa$, the speed is

$$\frac{v}{v_0}=\frac{1+\sigma-(1+\sigma)^x}{\sigma}
\approx1-x+\frac{\sigma}{2}x(1-x).$$

For $x$ between 0 and 1 the correction is largest at $x=1/2$, where it equals $\sigma/8$. We take $\gamma$ and $v_0$ to be independent of direction and $\sigma$ to be uniform.

## One dislocation, first roughly and then accurately

The end of the step is held fixed, so $v=0$ there and its curvature is $1/r_c$. Try the Archimedean spiral $r=a\varphi$. The curvature of a polar curve is

$$\kappa=\frac{r^2+2r'^2-rr''}{(r^2+r'^2)^{3/2}},$$

where a prime means $d/d\varphi$. Here $r'=a$ and $r''=0$, so at the centre $\kappa=2a^2/a^3=2/a$. Equating this to $1/r_c$ gives $a=2r_c$ and an arm spacing $2\pi a=4\pi r_c$, as used above. The angular frequency is $2\pi/T_1=v_0/(2r_c)$.

This curve obeys the step law at the centre and far away, but not between. At $r=2r_c$, where $\varphi=1$, the step makes $45^\circ$ with the radius. Rigid rotation demands a normal speed $\frac{v_0}{2r_c}(2r_c)\cos45^\circ=0.71v_0$. The curvature is $12r_c^2/(8r_c^2)^{3/2}=0.53/r_c$, so the law permits only $0.47v_0$. The assumed rotation is too fast for this part of the step.

The true rotating shape follows from the angle $\alpha$ between the step and the radius. Along arc length $\ell$, $dr=\cos\alpha\,d\ell$ and $r\,d\varphi=\sin\alpha\,d\ell$. The tangent direction is $\varphi+\alpha$, hence

$$\kappa=\frac{d(\varphi+\alpha)}{d\ell}
=\frac{\sin\alpha}{r}+\cos\alpha\frac{d\alpha}{dr}.$$

Rotation at angular frequency $\omega$ moves a point sideways at speed $\omega r$, whose component normal to the step is $\omega r\cos\alpha$. The step law becomes

$$\omega r\cos\alpha=v_0\left[1-r_c\left(\frac{\sin\alpha}{r}+\cos\alpha\frac{d\alpha}{dr}\right)\right].$$

Dividing by $v_0r_c\cos\alpha$ and rearranging gives

$$\frac{d\alpha}{dr}=\frac{1-r_c\sin\alpha/r}{r_c\cos\alpha}-\frac{\omega r}{r_cv_0}.$$

Near the centre $\alpha\approx r/(2r_c)$, which gives two equal contributions to $\kappa$ and the required total $1/r_c$. Far away the curvature vanishes, so $\cos\alpha\approx v_0/(\omega r)$ and $\alpha$ approaches $\pi/2$. If $\omega$ is too small, $\alpha$ reaches $\pi/2$ at a finite radius; if it is too large, $\alpha$ falls back to zero. Numerical integration outward, with $\omega$ bisected between these outcomes, gives

$$\omega_1=0.331\,\frac{v_0}{r_c},\qquad
\lambda_1=\frac{2\pi v_0}{\omega_1}=18.98\,r_c.$$

The Archimedean spacing of $12.57r_c$ is thus too small, and its emission rate too high by a factor of $18.98/12.57=1.51$.

Keeping the circuit argument but replacing $T_1$ by $\lambda_1/v_0$ gives a refined estimate,

$$A_{\rm ref}=\frac{s}{1+2L/\lambda_1}.$$

For our row this is $5/(1+12.57/18.98)=3.01$. It improves the rotation time, but still assumes that turns and runs simply add.

## The row without a circuit assumption

To remove that assumption, describe the steps as contours of a height phase $H(x,y,t)$ that rises by $2\pi$ when one step passes. It is multivalued: one turn around a dislocation changes it by $2\pi$, with the same sign for each member of the row.

The normal pointing toward the lower terrace is $\mathbf n=-\nabla H/|\nabla H|$, and $\kappa=\nabla\cdot\mathbf n$ is positive for an island. A contour moving along $\mathbf n$ at speed $v$ raises the phase at the rate $H_t=v|\nabla H|$. Inserting the step law gives

$$H_t=v_0|\nabla H|+r_cv_0|\nabla H|\,
\nabla\cdot\left(\frac{\nabla H}{|\nabla H|}\right).$$

The number of steps emitted per time is $H_t/2\pi$ once the rate is steady. Meeting steps annihilate and reconnect without a further rule.

This equation fixes the short-row limit. If $H_1$ solves it for one dislocation, then $sH_1$ also solves it: $|\nabla H|$ and $H_t$ both gain the factor $s$, while $\nabla H/|\nabla H|$ is unchanged. The phase $sH_1$ winds by $2\pi s$, as it must around $s$ coincident dislocations, and rises $s$ times as fast. Thus $A=s$ at $L=0$, in agreement with the BCF formula.

For finite $L$ the equation was solved by finite differences. The winding part was written as the sum of the polar angles around the dislocations, and the remaining single-valued part started from zero. The first term used upwind slopes, the second central differences, and time advanced explicitly. The domain was a square of half-width about $11r_c$, with steps meeting its walls at right angles. The rate was averaged over the inner half of each side and over times from 37.5 to $45\,r_c/v_0$. The grid spacing was $\pi r_c/12$.

## Comparison

The ratios for five dislocations are:

| $L/r_c$ | BCF | refined | simulated |
|---:|---:|---:|---:|
| 2.09 | 3.75 | 4.10 | 4.77 |
| 6.28 | 2.50 | 3.01 | 3.01 |
| 9.42 | 2.00 | 2.51 | 2.36 |

The equality of two entries in the middle row is not evidence of three-digit accuracy. On a coarser grid, of spacing $\pi r_c/8$, the simulated ratio there is 3.23, so it is still falling as the grid is refined. The frequency of one dislocation gives a guide to the remaining error. It is 0.3438 on the coarse grid and 0.3380 on the fine one, in units of $v_0/r_c$, against 0.3310 from the rotating-shape equation. The excess falls from 0.0128 to 0.0070, by a factor of 1.83. If the error $e$ of the fine-grid ratio shrinks in the same way, then $1.83e-e=3.23-3.01=0.22$, so $e\approx0.27$ and the limit would be near 2.7. But the factor 1.83 is borrowed from a single dislocation, and the error of a row, where steps also meet between the centres, need not shrink by it. The limit may therefore lie closer to 3. With these two values, 2.5 would be too low by about 7 to 17 percent. It is a useful estimate, but a finer grid would be needed to settle its error. The other two simulated ratios were computed on one grid only and should be read as rough.

In the fine-grid simulation at $L=2\pi r_c$, the BCF ratio has a smaller relative error than either rate from which it is formed. One dislocation has the period $2\pi/0.3380=18.6\,r_c/v_0$, while BCF gives 12.6. For the row, five emission intervals take $30.9\,r_c/v_0$, while BCF gives 25.1. Both BCF rates are too high, by factors of 1.48 and 1.23. Dividing one by the other leaves the ratio too low by $1.48/1.23=1.20$, relative to the fine-grid value. Part of the error has cancelled. The margin over the rate of the row is narrow, and on the coarser grid the order is reversed: there the BCF rate of the row is too high by 1.13 and the ratio too low by 1.29.

The short row shows where additivity fails. The simulated circuit time is $5\times18.6/4.77=19.5\,r_c/v_0$, only about $0.9\,r_c/v_0$ longer than for one dislocation. The two runs should have added $2L/v_0=4.2\,r_c/v_0$. Here the ratio is not better than the rate of the row. BCF gives a circuit time of $12.6+4.2=16.8\,r_c/v_0$, so its rate for the row is too high by $19.5/16.8=1.16$, while its ratio is too low by $4.77/3.75=1.27$. Neighbouring dislocations are two grid cells apart here, so the digits are rough.

Between the two longer rows the simulated circuit time grows by $2.7/v_0$ per unit length, compared with the assumed $2/v_0$. The number of dislocations is held at five, so their gaps widen too. Grid error also enters, so the calculation does not identify the cause of the difference.

## An example with GaN-like numbers

Take round parameters for an idealized GaN crystal, at a temperature typical of growth from metal-organic vapour: $T=1300$ K, $\sigma=0.02$, $\gamma=1.0$ eV/nm, $h=0.52$ nm, $\Omega=0.0228$ nm$^3$ per Ga-N pair and $v_0=100$ nm/s. The supersaturation, step energy and step speed are model choices, not measured values. The thermal energy is 0.1120 eV, so

$$\Delta\mu=0.1120\ln(1.02)\ \text{eV}=2.218\ \text{meV},$$

$$r_c=\frac{1.0\times0.0228}{0.52\times0.002218}\ \text{nm}=19.8\ \text{nm}.$$

The row is $L=2\pi r_c=124$ nm long, with gaps of 31 nm. The BCF terrace width of one spiral is $4\pi r_c=248$ nm and its period is 2.48 s. Five dislocations have a circuit time of 4.97 s and a terrace width of $248/2.5=99$ nm. The growth rates are

$$R_1=\frac{0.52\times100}{248.4}\ \text{nm/s}=0.209\ \text{nm/s}=0.75\ \mu\text{m/h},$$

$$R_5=2.5R_1=1.9\ \mu\text{m/h}.$$

With the accurate spiral spacing, $R_1$ falls to $0.754/1.51=0.50\ \mu$m/h. The refined ratio then gives $R_5=1.5\ \mu$m/h. An absolute growth rate should therefore use the accurate spacing, even where 2.5 is an adequate ratio.

If $L$ stays at 124 nm while the step energy changes by 20 percent, $r_c$ changes in proportion. The BCF factor becomes $5/(1+1/0.8)=2.2$ for the lower energy and $5/(1+1/1.2)=2.7$ for the higher.

Thermal fluctuations can be sized with a step pinned at both ends of a length $\ell$. Pulling its midpoint aside by $y$ gives two straight pieces and costs

$$2\gamma\left[\sqrt{(\ell/2)^2+y^2}-\ell/2\right]\approx\frac{2\gamma y^2}{\ell}.$$

This is the least energy for a given $y$. Fluctuations about that shape are independent of $y$ in the harmonic approximation, so equipartition gives $2\gamma\langle y^2\rangle/\ell=kT/2$, or $\langle y^2\rangle=kT\ell/(4\gamma)$. For $\ell=L$ the root-mean-square displacement is 1.9 nm, about 6 percent of a gap. This is an equilibrium amplitude, not a calculated change in emission rate.

Two other omissions are small here, and a third is not. Linearizing the equilibrium vapour pressure of a curved step changes its speed by at most about 0.25 percent of $v_0$ for $r_c\kappa$ between 0 and 1. On concave parts, as where steps meet, the error is larger, about 2 percent at $r_c\kappa=-1$. The island barrier $\pi\gamma r_c$ is 62 eV, or about 550 $kT$, so islands do not compete with the spirals in this model. Strain can open a hollow core. Its radius $q$ minimizes $2\pi q\gamma_s-(Gh^2/4\pi)\ln q$, the surface energy plus the elastic energy that depends on $q$, which gives $q=Gh^2/(8\pi^2\gamma_s)$. A shear modulus $G=120$ GPa and surface energy $\gamma_s=2$ J/m$^2$ give 0.2 nm. With the step energy per area of this example, $\gamma/h=0.31$ J/m$^2$, the radius is 1.3 nm. Both are far below $r_c$, but this does not make strain negligible. The bulk elastic energy per Ga-N pair, $Gh^2\Omega/(8\pi^2r^2)$, equals $\Delta\mu$ at $r=5.1$ nm, or $0.26r_c$. Subtracting it from the drive in the rotating-shape equation lowers $\omega_1$ from 0.331 to about 0.29 $v_0/r_c$. The fields of five like-signed dislocations add, and at a distance $r_c$ from the middle of the row the energy is about $0.2\Delta\mu$. Including it in the phase equation on a coarse grid lowers the ratio for the row by roughly one sixth. These sizes use the bulk strain field and ignore its relaxation at the free surface. The rates above leave strain out.

## Shared supply and real films

Neighbouring steps compete for adatoms. Let $x_s$ be the distance an adatom diffuses before desorbing, and $\lambda$ the terrace width. The fraction $p(z)$ of atoms landing at $z$ that reach a step obeys $x_s^2p''=p$, with $p=1$ at both edges. Measured from the terrace centre,

$$p=\frac{\cosh(z/x_s)}{\cosh(\lambda/2x_s)},\qquad
\int_{-\lambda/2}^{\lambda/2}p\,dz=2x_s\tanh\frac{\lambda}{2x_s}.$$

An isolated step collects $2x_s$ in the same measure, so its speed is reduced by $\tanh(\lambda/2x_s)$. For an assumed $x_s=30$ nm, with the BCF terrace widths held fixed, this factor is 0.93 for the row and nearly 1 for one spiral. The ratio falls from 2.5 to 2.3. This counts only the outer terraces. Close to the row, where the gaps are about as long as $x_s$, steps also compete, and that effect is left out.

Real GaN films depart from the example in several ways. A screw dislocation with a 0.52 nm Burgers vector can emit two steps of half that height. If these separate evenly and each has half the step energy, $r_c$ is unchanged but the terraces are half as wide. The overlap factors become 0.68 and 0.97, and the ratio falls to about 1.75. A 31 nm gap is also far below the mean spacing of roughly 0.1 to 1 $\mu$m implied by dislocation densities of $10^{10}$ to $10^8$ per cm$^2$. The row represents an exceptional local cluster, with a lattice distortion of order $h/d$, about one degree, whose elastic energy is ignored although, as estimated above, it is not small compared with $\Delta\mu$.

The largest departure is the supply of gallium, which usually governs the growth rate in this process. When $x_s\gg\lambda$, $\tanh(\lambda/2x_s)\approx\lambda/(2x_s)$, and the growth rate $hv_0\tanh(\lambda/2x_s)/\lambda$ becomes $hv_0/(2x_s)$, independent of the terrace width. The growth-rate ratio then tends to one, however many dislocations are present. The factor 2.5 should be used as a source strength when supersaturation is fixed, terraces are wide compared with $2x_s$ and the elastic energy near the row is small compared with $\Delta\mu$, not as a multiplier for the mean growth rate of a supply-limited film.
